# Electron spin decay in a frozen nuclear field of a GaAs dot

Before simulating a spin qubit in a GaAs dot, one must decide whether the nuclei have to be propagated or whether one random static field per run is enough. The choice largely sets the cost of the calculation, and it matters for the signal once the nuclei have had time to turn. At zero external field, a static field drawn once per run gives a polarisation that falls within nanoseconds, passes through a minimum near zero and returns to one third. An exponential decay to zero is the wrong function to fit.

## 1. Result and conventions

The electron is prepared at $t=0$ with mean spin $S_0$ along $z$. The spins $\mathbf S$ and $\mathbf I_j$ are dimensionless, and the contact hyperfine interaction is

$$H=\sum_j a_j\,\mathbf I_j\cdot\mathbf S,\qquad a_j=A_jv_0|\psi(\mathbf r_j)|^2 .$$

Here $v_0$ is the volume of the primitive cell (one Ga and one As), $\psi$ is the normalised envelope function and $A_j$ is an energy. With this convention full nuclear polarisation splits the electron levels by $\sum_sA_sI_s$, the sum running over the two species; this is a quick check on tabulated constants.

For unpolarised nuclei, many of them, and times short compared with nuclear precession,

$$\frac{S(t)}{S_0}=\frac13+\frac23\,(1-\sigma^2t^2)\,e^{-\sigma^2t^2/2}, \tag{1}$$

$$(\hbar\sigma)^2=\frac1N\sum_s\frac{A_s^2I_s(I_s+1)}{3},\qquad \frac1N=v_0\int|\psi|^4d^3r. \tag{2}$$

$S(t)$ is the ensemble average of $S_z$, and $N$ is the effective number of primitive cells. The dephasing time is defined by the Gaussian factor $e^{-(t/T_2^*)^2}$, so

$$T_2^*=\frac{\sqrt2}{\sigma}\propto\sqrt N \tag{3}$$

at fixed composition.

## 2. From nuclei to a Gaussian field

Define $\hbar\boldsymbol\Omega=\sum_ja_j\mathbf I_j$, so that $H=\hbar\boldsymbol\Omega\cdot\mathbf S$. In the unpolarised state each nucleus has zero mean spin, and different nuclei are independent. By isotropy the three squares $\langle I_x^2\rangle,\langle I_y^2\rangle,\langle I_z^2\rangle$ are equal and sum to $I(I+1)$. Cross-correlations of different components vanish. Hence

$$\langle\Omega_\alpha\Omega_\beta\rangle=\delta_{\alpha\beta}\sigma^2,\qquad(\hbar\sigma)^2=\sum_ja_j^2\frac{I_j(I_j+1)}3 .$$

The envelope varies slowly over a cell, so for each species the sum over sites becomes an integral:

$$\sum_{j\in s}a_j^2=A_s^2\sum_{j\in s}v_0^2|\psi(\mathbf r_j)|^4\to A_s^2v_0\int|\psi|^4d^3r=\frac{A_s^2}{N}.$$

This gives (2). For several isotopes of one element, $A_s^2I_s(I_s+1)$ is replaced by its abundance-weighted mean.

**Why Gaussian.** Fourth cumulants of independent variables add. With $a_j\sim A/N$, their sum is of order $N(A/N)^4$, while $(\hbar\sigma)^4\sim(A^2/N)^2$. The ratio is of order $1/N$, so for large $N$ each component is Gaussian to this accuracy.

**Why frozen.** The equation of motion of one nucleus is $d\mathbf I_j/dt=(a_j/\hbar)\,\mathbf S\times\mathbf I_j$. In mean field $|\mathbf S|\le1/2$, so the nucleus turns at a rate of at most $a_j/(2\hbar)\sim A/(N\hbar)$. The electron turns at $\sigma\sim A/(\sqrt N\hbar)$, faster by a factor of order $\sqrt N$. The components of $\boldsymbol\Omega$ are also operators that do not commute; section 6 measures the error of treating them as numbers.

## 3. One field, then the average

With $[S_x,S_y]=iS_z$ and its cyclic forms, the Heisenberg equation gives

$$\dot S_z=i[\Omega_xS_x+\Omega_yS_y,S_z]=i\Omega_x(-iS_y)+i\Omega_y(iS_x)=\Omega_xS_y-\Omega_yS_x .$$

This is the $z$ component of $\dot{\mathbf S}=\boldsymbol\Omega\times\mathbf S$. Let $\mathbf n=\boldsymbol\Omega/\Omega$ and $\cos\theta=\mathbf n\cdot\hat{\mathbf z}$. The part of the spin along $\mathbf n$ is constant and the part perpendicular to it rotates:

$$\frac{\mathbf S(t)}{S_0}=\mathbf n\cos\theta+(\hat{\mathbf z}-\mathbf n\cos\theta)\cos\Omega t+(\mathbf n\times\hat{\mathbf z})\sin\Omega t .$$

The last term has no $z$ component, so

$$\frac{S_z(t)}{S_0}=\cos^2\theta+\sin^2\theta\cos\Omega t. \tag{4}$$

For a single field the motion is undamped. Decay appears when different fields are averaged.

The direction and length of an isotropic Gaussian vector are independent. The angular average is $\langle\cos^2\theta\rangle=\frac12\int_{-1}^1c^2dc=\frac13$, hence $\langle\sin^2\theta\rangle=\frac23$. The length has the density

$$p(\Omega)=\frac{2}{\sqrt{2\pi}\,\sigma^3}\,\Omega^2e^{-\Omega^2/2\sigma^2},\qquad\Omega\ge0 .$$

For the cosine, start from the one-dimensional average

$$G(t)=\int_{-\infty}^{\infty}\frac{d\Omega}{\sqrt{2\pi}\,\sigma}\,e^{-\Omega^2/2\sigma^2}\cos\Omega t .$$

Differentiation under the integral followed by integration by parts gives $G'=-\sigma^2tG$; with $G(0)=1$ this means $G=e^{-\sigma^2t^2/2}$. A second derivative brings down $-\Omega^2$. Since the integrand is even, half of the full-line integral is the half-line integral, and the factor 2 in $p$ compensates:

$$\langle\cos\Omega t\rangle=-\frac{G''}{\sigma^2}=-\frac{-\sigma^2G+\sigma^4t^2G}{\sigma^2}=(1-\sigma^2t^2)e^{-\sigma^2t^2/2}.$$

Inserting both averages into (4) gives (1).

As a test, the Schrödinger equation was solved in each field of a three-dimensional Gaussian quadrature and the polarisations were averaged. At six times between $\sigma t=0.3$ and $5$ the largest difference from (1) was $3.2\times10^{-12}$.

## 4. Reading the curve

At short times, with $u=\sigma^2t^2$, $(1-u)e^{-u/2}\approx1-\frac32u$, so $S/S_0\approx1-\sigma^2t^2$. The two field components perpendicular to $z$ each contribute $\sigma^2t^2/2$; the parallel one does not turn the spin.

The curve crosses $1/3$ at $\sigma t=1$. Its slope with respect to $u$ is

$$\frac23e^{-u/2}\left[-1-\frac{1-u}{2}\right]=\frac13(u-3)e^{-u/2}.$$

It therefore has one minimum, at $\sigma t=\sqrt3$:

$$\left.\frac{S}{S_0}\right|_{\min}=\frac13-\frac43e^{-3/2}=0.0358 .$$

Beyond it the curve rises to $1/3$ from below.

The dip comes from the factor $\Omega^2$ in $p(\Omega)$. All three components must be small for the total field to be small, so slow precession is rare. The frequencies cluster around a nonzero value, and near $\sigma t=\sqrt3$ the rotating parts point on average against the initial direction: $\langle\cos\Omega t\rangle=-2e^{-3/2}\approx-0.45$. Later their phases spread and they cancel. What survives is the projection of the initial spin on the local field, projected again on $z$, which is the average $\langle\cos^2\theta\rangle=1/3$.

At $t=T_2^*$, equation (1) gives $\frac13-\frac23e^{-1}\approx0.09$, not $1/e$. A $1/e$ time read from a zero-field trace is therefore not $T_2^*$ in the sense of (3).

## 5. With an external field

**Strong field.** Let an external field along $z$ add the frequency $\omega_0\gg\sigma$. The total frequency is

$$|\omega_0\hat{\mathbf z}+\boldsymbol\Omega|\approx\omega_0+\Omega_z+\frac{\Omega_x^2+\Omega_y^2}{2\omega_0}.$$

If also $\sigma^2t\ll\omega_0$, the last term gives a negligible phase. A spin prepared perpendicular to $z$ then precesses at $\omega_0$ with the envelope

$$|\langle e^{i\Omega_zt}\rangle|=e^{-\sigma^2t^2/2}=e^{-(t/T_2^*)^2}.$$

This is the meaning of $T_2^*$ in a free-induction measurement. At $\omega_0=30\sigma$ the numerical envelope at $t=T_2^*$ is 0.3680, against $1/e=0.3679$. Corrections are in general of relative order $(\sigma/\omega_0)^2\approx10^{-3}$; the closer agreement here is an accident of the chosen time and field, for which the leading ones nearly cancel. At $\omega_0=31\sigma$ and the same time the envelope is 0.3689. A spin prepared along $z$ is instead protected: in (4) $\sin^2\theta\approx(\Omega_x^2+\Omega_y^2)/\omega_0^2$, whose mean is $2\sigma^2/\omega_0^2$, so to leading order its late-time loss is $2\sigma^2/\omega_0^2$.

**Weak field.** Let $b=\omega_0/\sigma\ll1$. After the cosine has averaged out, the plateau is $\langle n_z^2\rangle$, with $\mathbf n$ the direction of the total field. In units of $\sigma$ the total field $\mathbf x$ has a Gaussian density centred at $b\hat{\mathbf z}$, which is the centred density multiplied by

$$e^{bx_z-b^2/2}=1+bx_z+\frac{b^2}{2}(x_z^2-1)+\dots$$

The linear term averages to zero by symmetry. In the quadratic term $\langle n_z^2x_z^2\rangle=\langle x^2\rangle\langle n_z^4\rangle=3\cdot\frac15$, so

$$\text{plateau}=\frac13+\frac{b^2}{2}\left(\frac35-\frac13\right)=\frac13+\frac{2b^2}{15}+O(b^4). \tag{5}$$

## 6. How good is the frozen field?

A solvable quantum case gives the size of the error. Take $n$ nuclei of spin 1/2, $n$ even, with equal couplings $a$. Then $H=a\,\mathbf J\cdot\mathbf S$ with $\mathbf J=\sum_j\mathbf I_j$, and $J$ is conserved. For $J>0$ the total spin $F=J\pm\frac12$ has energies $aJ/2$ and $-a(J+1)/2$, which differ by $a(J+\frac12)$.

For unpolarised nuclei $S(t)/S_0=\mathrm{Tr}[S_z(t)S_z]/\mathrm{Tr}[S_z^2]$. Its constant part comes from matrix elements within one $F$. There $S_z$ acts as $g_FF_z$, with

$$g_F=\frac{F(F+1)+\frac34-J(J+1)}{2F(F+1)}=\pm\frac1{2J+1}.$$

Using $\mathrm{Tr}F_z^2=F(F+1)(2F+1)/3$ and $\mathrm{Tr}S_z^2=(2J+1)/2$, the constant part is

$$\frac{2}{3(2J+1)^3}\sum_FF(F+1)(2F+1)=\frac{(2J+1)^2+2}{3(2J+1)^2},$$

because the sum equals $\frac12(2J+1)[(2J+1)^2+2]$. The rest oscillates at the splitting, and the total is 1 at $t=0$:

$$C_J(t)=\frac13+\frac{2}{3(2J+1)^2}+\frac23\left[1-\frac1{(2J+1)^2}\right]\cos\frac{a(J+\frac12)t}{\hbar}. \tag{6}$$

For $J=0$ this correctly gives 1.

The number of multiplets with spin $J$ is the number of states with $M=J$ minus the number with $M=J+1$. Each multiplet has $2J+1$ states, so the weight of $J$ is

$$p_J=\frac{2J+1}{2^n}\left[\binom{n}{n/2-J}-\binom{n}{n/2-J-1}\right]=\frac{(2J+1)^2}{2^n(n+1)}\binom{n+1}{n/2-J}.$$

For large $n$ the binomial is proportional to $e^{-2(J+1/2)^2/(n+1)}$. The frequency in (6) then has the density $p(\Omega)$ of section 3 with $\sigma^2\approx na^2/(4\hbar^2)$, which is the variance found in section 2 for spin 1/2. The same distribution gives $\langle(2J+1)^{-2}\rangle\approx1/n$, so the plateau is raised by about $2/(3n)$.

With the sum of $p_JC_J(t)$ over $J$ done numerically, the largest deviation from (1) in the range $0\le\sigma t\le6$ is $2.33\times10^{-3}$ for $n=400$ and $5.82\times10^{-4}$ for $n=1600$. The ratio of 3.997 confirms the $1/n$ law. Full diagonalization with unequal couplings, evenly spaced with extremes in the ratio 0.6 to 1.4, gives a largest deviation of 0.214 for 5 nuclei and 0.115 for 9, over $\sigma t\le4$. Equation (1) should not be used for a handful of nuclei.

## 7. Worked example

Consider a gate-defined dot with lateral density $e^{-r^2/l^2}/(\pi l^2)$ and vertical density $(2/L)\cos^2(\pi z/L)$ between hard walls. The two factors of $\int|\psi|^4d^3r$ are $1/(2\pi l^2)$ and $3/(2L)$, so

$$N=\frac{4\pi l^2L}{3v_0}.$$

Take $l=20$ nm and $L=10$ nm, with rough typical GaAs inputs: lattice constant 0.565 nm, $A_{\rm Ga}=43$ µeV (isotope average), $A_{\rm As}=46$ µeV, $I=3/2$, $|g|=0.44$ and effective mass $0.067\,m_e$. Then $v_0=0.565^3/4=0.0451$ nm³ and

$$N=\frac{4\pi\times400\times10}{3\times0.0451}\approx3.72\times10^5 .$$

With $I(I+1)/3=1.25$,

$$\hbar\sigma=\sqrt{\frac{1.25\,(43^2+46^2)}{3.72\times10^5}}\ \text{µeV}=0.1155\ \text{µeV},\qquad\sigma=1.755\times10^8\ \text{s}^{-1}.$$

A sum over the individual sites of the zincblende lattice gives the same 0.1155 µeV. Divided by $|g|\mu_B$, this is a field of 4.5 mT rms per component. The value 0.44 is the bulk one; confinement in a 10 nm well lowers $|g|$, in a rough three-band estimate to about 0.3, which would raise the field to 6–7 mT. The times below do not depend on $g$.

The times follow: $T_2^*=\sqrt2/\sigma\approx8.1$ ns, the crossing of $1/3$ at 5.7 ns and the minimum at 9.9 ns. The polarisation is 0.44 at 5 ns, 0.04 at 10 ns, 0.21 at 15 ns and 0.32 at 20 ns. It is within 0.01 of $1/3$ from 21 ns onward.

For the scaling, the material is held fixed and the dot size is changed. Site sums give $T_2^*=2.85$ ns for $l=10$ nm, $L=5$ nm and 19.7 ns for $l=40$ nm, $L=15$ nm. Relative to the main dot, $N$ is 8 times smaller and 6 times larger, and $T_2^*$ changes by $\sqrt8$ and $\sqrt6$. For these constants $T_2^*\approx13\ \text{ps}\times\sqrt N$.

## 8. Neglected effects and real dots

The dephasing time of roughly 10 ns usually quoted for gate-defined GaAs dots refers to singlet–triplet decay in a double dot. That signal depends on the difference of two independent fields, of variance $2\sigma^2$, so its Gaussian factor is $e^{-\sigma^2t^2}$ and its $1/e$ time is $1/\sigma$, or 5.7 ns for two dots like this one. A value of 10 ns corresponds to about 14 ns in the sense of (3), so the example lies within a factor of two of typical dots, on the short side. For unpolarised nuclei, barrier penetration is the largest correction to $T_2^*$ sized here. Replacing the hard walls by barriers of 0.25 eV spreads the electron over more nuclei and raises $T_2^*$ from 8.1 to 9.3 ns, about 16%. This estimate uses equal masses and gives barrier nuclei the GaAs couplings, which an AlGaAs barrier does not satisfy in detail. A common scale error in the hyperfine constants enters $T_2^*$ inversely; a small error in only one of them has about half that effect.

With the bulk $|g|=0.44$, a stray field of 1 mT corresponds to $b=0.22$ (about 0.15 for $|g|\approx0.3$). Along the initial spin it raises the plateau from 0.333 to 0.340, in agreement with (5). Perpendicular to it, the field lowers the plateau to about 0.330, because the mean squares of the three components of $\mathbf n$ must still sum to one. The lateral orbital spacing $\hbar^2/(m^*l^2)=2.84$ meV, with $m^*$ the effective mass, is 330 times $k_BT$ at 0.1 K, so thermal occupation of excited orbitals is negligible. Their hyperfine admixture is governed by $\hbar\sigma$ over the spacing, $4\times10^{-5}$. For a rough spin-orbit length of 2 µm, the spin-orbit scale $(l/\lambda_{\rm so})^2$ is $10^{-4}$.

The electron's field could polarise a central nucleus thermally by about $1.6\times10^{-5}$. Even if all nuclei reached this value, the mean shift would be $1.6\times10^{-5}\times1.5\times89\approx0.002$ µeV, or 2% of $\hbar\sigma$.

Repeated runs can polarise the nuclei far more. The hyperfine interaction conserves total spin, so a fully polarised electron that decays to the plateau passes $\frac12\cdot\frac23=\frac13$ of a unit of spin to the nuclei. If every run starts along the same direction and the nuclei do not relax in between, these transfers at first add up. Each shifts the mean field by an energy of order $A/N$, while $\hbar\sigma\sim A/\sqrt N$, so the shift becomes comparable to $\hbar\sigma$ after a number of runs that grows as $\sqrt N$, here of order $10^3$. The growth need not continue: for the equal couplings of section 6, $J$ is conserved, so the nuclear spin can only turn towards $z$, and the mean shift cannot exceed the mean field length, $\sqrt{8/\pi}\,\hbar\sigma\approx1.6\,\hbar\sigma$. Equation (1) assumes that this build-up is prevented or relaxes between runs.

The plateau is not permanent. A fixed electron spin of 1/2 would turn a nucleus at the dot centre by one radian in about 4 µs, and by 2.5 mrad up to the dip. The precessing electron turns it less, because at long times only the spin component along $\boldsymbol\Omega$ acts on average. Dipolar coupling between nuclei is slower. A crude estimate with bare nuclear magnetons and four neighbours gives about 150 µs; with the actual gyromagnetic ratios and the whole lattice, the rms dipolar field is 0.2–0.3 mT and turns a nucleus by one radian in roughly 50–90 µs. The value $1/3$ thus applies from about 20 ns up to times well below 4 µs; beyond that the nuclei must be propagated. Strain-induced quadrupole splittings, electron exchange with the leads and anisotropic hyperfine coupling are not included. The first calls for a separate estimate in strained self-assembled dots.

## 9. Implementation

Draw three independent normal numbers of standard deviation $\sigma$ once per run, evaluate (4), and average over runs. Since (4) lies between $-1$ and $1$, the standard error with $M$ runs is at most $1/\sqrt M$; $10^4$ runs suffice for 0.01.

The field must not be redrawn at each time step $\delta t$. By isotropy, each redraw multiplies the mean spin vector by $f(\delta t)\approx1-\sigma^2\delta t^2$, with $f$ the right side of (1). After $t/\delta t$ steps the result is $e^{-\sigma^2\delta t\,t}$, an exponential without dip or plateau whose rate depends on the step.

The same point applies to data. Equation (1) describes an average over runs that sample the whole distribution of unpolarised nuclei. If all runs fall within a time in which the nuclei hardly change, the signal is closer to the undamped precession of (4). The numerical output below lists the values used here.

## Values computed for the example and the checks

```
Largest error of averaged curve: 3.2e-12
Dip position sigma*t (numerical): 1.7321
Dip value S/S0 (numerical): 0.0358
Strong-field envelope at T2*: 0.3680 (1/e = 0.3679)
Quantum minus frozen, 5 unequal nuclei: 0.214
Quantum minus frozen, 9 unequal nuclei: 0.115
Quantum minus frozen, 400 equal nuclei: 2.33e-03
Quantum minus frozen, 1600 equal nuclei: 5.82e-04
Ratio of the last two deviations: 3.997
Lattice constant: 0.565 nm; cell volume: 0.0451 nm^3
A(Ga), A(As): 43, 46 ueV
Nuclear spin: 1.5; |g|: 0.44; mass ratio: 0.067
Lateral length l: 20 nm; well width L: 10 nm
Effective number of cells N: 3.716e+05
hbar sigma, formula: 0.1155 ueV
hbar sigma, lattice sum: 0.1155 ueV
sigma: 1.755e+08 1/s
Nuclear field, rms per component: 4.53 mT
First crossing of 1/3, t = 1/sigma: 5.70 ns
T2*: 8.06 ns
Dip time: 9.87 ns
Back within 0.01 of 1/3 at: 20.90 ns
S/S0 at 0 ns: 1.0000
S/S0 at 2 ns: 0.8830
S/S0 at 5 ns: 0.4378
S/S0 at 10 ns: 0.0361
S/S0 at 15 ns: 0.2096
S/S0 at 20 ns: 0.3174
S/S0 at 30 ns: 0.3333
Dot l=10, L=5 nm: N=4.645e+04, lattice T2*=2.85 ns
Dot l=20, L=10 nm: N=3.716e+05, lattice T2*=8.06 ns
Dot l=40, L=15 nm: N=2.230e+06, lattice T2*=19.74 ns
Excess kurtosis of nuclear field: -4.77e-06
Central nuclear precession time (1 rad): 3.99 us
Central nuclear angle at dip: 2.48e-03 rad
Nuclear dipole time, rough: 156 us
Barrier height: 0.25 eV; T2* with penetration: 9.32 ns
Stray field: 1 mT; b: 0.221
Plateau in stray field: 0.3398
Orbital spacing: 2.84 meV
Temperature: 0.1 K; kT: 8.62 ueV
Orbital spacing / kT: 330
Thermal nuclear polarisation bound: 1.6e-05
hbar sigma / orbital spacing: 4.1e-05
Spin-orbit length, rough: 2000 nm
(l / spin-orbit length)^2: 1.0e-04
```
